# Second Derivatives of Generalized Eigenvalues and the LAPW Dynamical Matrix, part 1

(Sections cited here and not found follow in the second part.)

## Levels and sums of occupied levels

Let $H(x)$ and $S(x)$ be Hermitian matrices that depend on real parameters $x_\alpha$ and have continuous second derivatives. $S$ is positive definite. In an electronic-structure calculation $H$ is the Hamiltonian in a nonorthogonal basis, $S$ is the overlap matrix of that basis, and the parameters are atomic coordinates. The eigenvectors $c_i$ and the real eigenvalues $\varepsilon_i$ satisfy

$$
Hc_i=\varepsilon_i Sc_i,\qquad c_i^\dagger Sc_j=\delta_{ij}. \tag{1}
$$

A subscript $\alpha$ on a matrix or on an energy denotes $\partial/\partial x_\alpha$, and two subscripts denote a second derivative. With a single parameter, primes are used instead. The derivative matrices between eigenvectors are

$$
h^\alpha_{mn}=c_m^\dagger H_\alpha c_n,\qquad
s^\alpha_{mn}=c_m^\dagger S_\alpha c_n, \tag{2}
$$

and the superscript is dropped when there is one parameter. Since $H_\alpha$ and $S_\alpha$ are Hermitian, $h_{nm}=h_{mn}^*$ and $s_{nm}=s_{mn}^*$. Indices $i,j$ will denote occupied levels and $a,b$ empty ones once occupations are introduced; $m,n$ are unrestricted. The algebra is in atomic units.

Consider first one level $i$ that is not degenerate, and one parameter. Its eigenvalue is then twice differentiable, and its eigenvector can be chosen differentiable. Differentiating the eigenvalue equation gives

$$
(H'-\varepsilon_i'S-\varepsilon_iS')c_i+(H-\varepsilon_iS)c_i'=0. \tag{3}
$$

Multiply from the left by $c_i^\dagger$. The adjoint of the eigenvalue equation is $c_i^\dagger(H-\varepsilon_iS)=0$, so the unknown $c_i'$ drops out. With $c_i^\dagger Sc_i=1$ this leaves

$$
\varepsilon_i'=h_{ii}-\varepsilon_is_{ii}. \tag{4}
$$

The second term is present because the basis itself changes its overlap. It vanishes in a basis with constant $S$.

The second derivative needs $c_i'$. The eigenvectors form a complete set, so write $c_i'=\sum_m c_m a_{mi}$ with $a_{mi}=c_m^\dagger Sc_i'$. Multiply (3) by $c_m^\dagger$ with $m\ne i$. The term with $\varepsilon_i'$ vanishes by orthogonality, and $c_m^\dagger(H-\varepsilon_iS)=(\varepsilon_m-\varepsilon_i)c_m^\dagger S$. Hence

$$
h_{mi}-\varepsilon_is_{mi}+(\varepsilon_m-\varepsilon_i)a_{mi}=0,
\qquad
a_{mi}=\frac{h_{mi}-\varepsilon_is_{mi}}{\varepsilon_i-\varepsilon_m}. \tag{5}
$$

The coefficient $a_{ii}$ is not determined by the eigenvalue equation, which does not fix the length of $c_i$. The derivative of the normalization condition supplies it:

$$
c_i'^\dagger Sc_i+c_i^\dagger S'c_i+c_i^\dagger Sc_i'=0
\quad\Longrightarrow\quad 2\,\mathrm{Re}\,a_{ii}=-s_{ii}. \tag{6}
$$

The imaginary part of $a_{ii}$ is a choice of phase and remains free.

Now differentiate (4) in the form $\varepsilon_i'=c_i^\dagger(H'-\varepsilon_iS')c_i$. The product rule acts on the matrix, on the eigenvalue within it, and on the two vectors, whose contributions are complex conjugates of each other:

$$
\varepsilon_i''=c_i^\dagger(H''-\varepsilon_iS'')c_i-\varepsilon_i's_{ii}
+2\,\mathrm{Re}\,c_i^\dagger(H'-\varepsilon_iS')c_i'. \tag{7}
$$

In the last term insert the expansion of $c_i'$. Because $c_i^\dagger(H'-\varepsilon_iS')c_m=(h_{mi}-\varepsilon_is_{mi})^*$, it becomes

$$
2\,\mathrm{Re}\sum_m(h_{mi}-\varepsilon_is_{mi})^*a_{mi}
=2\varepsilon_i'\,\mathrm{Re}\,a_{ii}
+2\sum_{m\ne i}\frac{|h_{mi}-\varepsilon_is_{mi}|^2}{\varepsilon_i-\varepsilon_m}. \tag{8}
$$

For $m=i$ the factor in front of $a_{ii}$ is the real number $\varepsilon_i'$, so the free phase has no effect. By (6) this part equals $-\varepsilon_i's_{ii}$, and it doubles the equal term already present in (7). Therefore

$$
\boxed{\;\varepsilon_i''=c_i^\dagger(H''-\varepsilon_iS'')c_i-2\varepsilon_i's_{ii}
+2\sum_{m\ne i}\frac{|h_{mi}-\varepsilon_is_{mi}|^2}{\varepsilon_i-\varepsilon_m}\;} \tag{9}
$$

The factor two in the middle term can be checked on $1\times1$ matrices, for which $\varepsilon=H/S$. At a point where $S=1$, ordinary differentiation gives $\varepsilon''=H''-\varepsilon S''-2H'S'+2\varepsilon S'^2$, which is $H''-\varepsilon S''-2\varepsilon'S'$. The last term of (9) has the familiar meaning of level repulsion: levels above $i$ lower $\varepsilon_i''$, and levels below raise it. It diverges when a level that couples to $i$ approaches it, so (9) cannot be used for a single member of a degenerate group.

The quantity of interest in an insulator is a sum over levels. Let the lowest levels be occupied with fixed weight one, let a gap separate them from the empty levels, and let $E=\sum_i\varepsilon_i$. A factor for spin and weights for $k$ points multiply the final result. Suppose for the moment that the occupied levels are all different. In the sum of (9) over $i$, a pair of occupied levels $i\neq j$ appears twice, once in the sum for $i$ and once in the sum for $j$. Since $|h_{ij}-\varepsilon_js_{ij}|=|h_{ji}-\varepsilon_js_{ji}|$, the two contributions have the common denominator $\varepsilon_i-\varepsilon_j$ and opposite signs. With $h=h_{ij}$ and $s=s_{ij}$, expansion of the squares gives

$$
\frac{|h-\varepsilon_is|^2-|h-\varepsilon_js|^2}{\varepsilon_i-\varepsilon_j}
=\frac{-2(\varepsilon_i-\varepsilon_j)\mathrm{Re}(h^*s)
+(\varepsilon_i^2-\varepsilon_j^2)|s|^2}{\varepsilon_i-\varepsilon_j}
=-2\,\mathrm{Re}(h^*s)+(\varepsilon_i+\varepsilon_j)|s|^2. \tag{10}
$$

The terms $|h|^2$ have cancelled, and so has the denominator. The prefactor two in (9) multiplies this expression for each unordered pair, which is the same as counting it once for each ordered pair $(i,j)$ and $(j,i)$. The normalization term in (9) is $-2(h_{ii}-\varepsilon_is_{ii})s_{ii}=-2h_{ii}s_{ii}+2\varepsilon_is_{ii}^2$, which is the right side of (10) with $j=i$. It therefore completes the double sum:

$$
\begin{aligned}
E''={}&\sum_i c_i^\dagger(H''-\varepsilon_iS'')c_i
-\sum_{ij}\left[2\,\mathrm{Re}(h_{ij}^*s_{ij})-(\varepsilon_i+\varepsilon_j)|s_{ij}|^2\right]\\
&+2\sum_{ia}\frac{|h_{ai}-\varepsilon_is_{ai}|^2}{\varepsilon_i-\varepsilon_a}.
\end{aligned} \tag{11}
$$

The three parts will be called explicit, occupied-pair and occupied–empty. If $S'=0$, the pair part vanishes and the occupied levels do not act on one another in the sum. If $S'$ has elements between occupied levels, a remainder can survive, and every term of it contains such an element.

The pair part can be isolated by occupying all levels. Then $E=\mathrm{tr}(S^{-1}H)$, because $S^{-1}H$ has the eigenvalues $\varepsilon_i$. Use the eigenvectors at the point of interest as a fixed basis, so that there $S=1$ and $H$ is diagonal. From $(S^{-1})'=-S^{-1}S'S^{-1}$ one finds $(S^{-1})''=-S''+2S'S'$ at this point, and

$$
E''=\mathrm{tr}(H''-S''H)-2\,\mathrm{tr}(S'H')+2\,\mathrm{tr}(S'S'H). \tag{12}
$$

The last trace is $2\sum_{ij}\varepsilon_i|s_{ij}|^2=\sum_{ij}(\varepsilon_i+\varepsilon_j)|s_{ij}|^2$, so (12) agrees with (11) when there are no empty levels. No energy denominator occurs at any stage of this calculation.

The cancellation in (10) suggests that degeneracy among occupied levels is harmless, but (10) was derived from separate levels, and these need not be differentiable at a crossing when several parameters vary. A derivation that refers to the occupied space as a whole removes the restriction and gives the mixed derivatives as well. Define

$$
P=\sum_i c_ic_i^\dagger,\qquad W=\sum_i\varepsilon_ic_ic_i^\dagger. \tag{13}
$$

These matrices are differentiable as long as the gap is open. To see this, note that $(zS-H)^{-1}=\sum_m c_mc_m^\dagger/(z-\varepsilon_m)$. Integrating this over $z$ along a closed counterclockwise contour around the occupied eigenvalues alone, and dividing by $2\pi i$, gives $P$; an extra factor $z$ gives $W$. The contour avoids all eigenvalues, so the integrand can be differentiated with respect to the parameters.

From (1) follow the relations

$$
PSP=P,\qquad HPS=SPH,\qquad W=PHP. \tag{14}
$$

Expand the derivative as $P_\beta=\sum_{mn}p^\beta_{mn}c_mc_n^\dagger$, with the eigenvectors at the chosen point held fixed. In a degenerate group any $S$-orthonormal set will do, since the vectors are not differentiated. The coefficients are $p^\beta_{mn}=c_m^\dagger SP_\beta Sc_n$. Differentiating the first relation,

$$
P_\beta SP+PS_\beta P+PSP_\beta=P_\beta. \tag{15}
$$

In $P_\beta SP$ the coefficients with an occupied right index survive, and in $PSP_\beta$ those with an occupied left index. Between two occupied levels (15) reads $p_{ij}+s_{ij}+p_{ij}=p_{ij}$; between two empty levels it reads $0=p_{ab}$. Hence

$$
p^\beta_{ij}=-s^\beta_{ij},\qquad p^\beta_{ab}=0. \tag{16}
$$

The first result is the change needed to keep the occupied vectors orthonormal while the overlap changes. For the remaining coefficients differentiate the second relation in (14), and take the element between $c_a^\dagger$ and $c_i$. Using $PSc_i=c_i$, $PHc_i=\varepsilon_ic_i$ and $c_a^\dagger SP=0$, the three terms on each side give

$$
h^\beta_{ai}+\varepsilon_ap^\beta_{ai}+0
=\varepsilon_is^\beta_{ai}+\varepsilon_ip^\beta_{ai}+0,
\qquad
p^\beta_{ai}=\frac{h^\beta_{ai}-\varepsilon_is^\beta_{ai}}{\varepsilon_i-\varepsilon_a}, \tag{17}
$$

and $p^\beta_{ia}=(p^\beta_{ai})^*$. The derivative of $W=PHP$ has coefficients $w^\beta_{mn}$ defined in the same way. Since $P_\beta HP$ multiplies $p_{mj}$ by $\varepsilon_j$ and $PHP_\beta$ multiplies $p_{in}$ by $\varepsilon_i$,

$$
w^\beta_{ij}=h^\beta_{ij}-(\varepsilon_i+\varepsilon_j)s^\beta_{ij},\qquad
w^\beta_{ai}=\varepsilon_ip^\beta_{ai},\qquad w^\beta_{ab}=0. \tag{18}
$$

Start now from $E=\mathrm{tr}(PH)$. Its derivative contains $\mathrm{tr}(P_\alpha H)=\sum_i\varepsilon_ip^\alpha_{ii}=-\mathrm{tr}(WS_\alpha)$, because $H$ is diagonal between eigenvectors. Thus

$$
E_\alpha=\mathrm{tr}(PH_\alpha)-\mathrm{tr}(WS_\alpha), \tag{19}
$$

which is the sum of (4), now without the assumption of distinct levels. A second differentiation gives

$$
E_{\alpha\beta}=\mathrm{tr}(PH_{\alpha\beta})-\mathrm{tr}(WS_{\alpha\beta})
+\mathrm{tr}(P_\beta H_\alpha)-\mathrm{tr}(W_\beta S_\alpha). \tag{20}
$$

The occupied coefficients contribute $-\sum_{ij}s^\beta_{ij}(h^\alpha_{ij})^*$ to the third trace and $-\sum_{ij}[h^\beta_{ij}-(\varepsilon_i+\varepsilon_j)s^\beta_{ij}](s^\alpha_{ij})^*$ to the fourth term. These sums are real, since exchanging $i$ and $j$ conjugates each summand. The occupied–empty coefficients occur together with their conjugates and give $2\,\mathrm{Re}\sum_{ia}(h^\alpha_{ai}-\varepsilon_is^\alpha_{ai})^*p^\beta_{ai}$. The result is

$$
\boxed{\begin{aligned}
E_{\alpha\beta}={}&\sum_i c_i^\dagger(H_{\alpha\beta}-\varepsilon_iS_{\alpha\beta})c_i\\
&-\mathrm{Re}\sum_{ij}\left[s^{\alpha*}_{ij}h^\beta_{ij}+s^{\beta*}_{ij}h^\alpha_{ij}
-(\varepsilon_i+\varepsilon_j)s^{\alpha*}_{ij}s^\beta_{ij}\right]\\
&+2\,\mathrm{Re}\sum_{ia}\frac{(h^\alpha_{ai}-\varepsilon_is^\alpha_{ai})^*
(h^\beta_{ai}-\varepsilon_is^\beta_{ai})}{\varepsilon_i-\varepsilon_a}
\end{aligned}} \tag{21}
$$

For $\alpha=\beta$ it reduces to (11). The formula was tested on random $6\times6$ matrices whose two occupied levels coincide at the chosen point. It gives $-10.697967$ eV for the second derivative with respect to a dimensionless parameter, and finite differences of the summed eigenvalues give the same printed value. The derivatives of $P$ and $W$ were tested in the same way.

A change of the energy zero gives another check on (21). Replace $H$ by $H+vS$ with constant $v$. Every $\varepsilon_i$ rises by $v$, so $E_{\alpha\beta}$ must not change. In the explicit and occupied–empty parts, $vS$ cancels against the shift of $\varepsilon_i$. In the pair bracket, the first two terms gain $2v\,\mathrm{Re}(s^{\alpha*}_{ij}s^\beta_{ij})$ and the third loses the same amount. Keeping the terms linear in $s$ while dropping the quadratic one would make the result depend on the energy zero.

The gap is essential. When an empty level approaches an occupied one, the denominator in (17) tends to zero, and the second derivative can diverge. With unequal occupations $f_i\ne f_j$ the numerator in (10) becomes $f_i|h-\varepsilon_is|^2-f_j|h-\varepsilon_js|^2$, which in general does not vanish at degeneracy. In a metal the occupations also change with the parameters. Equation (21) does not cover that case.

Equation (21) gives the second derivatives of the summed occupied energy, including degenerate occupied levels, as long as the gap to the empty levels stays open. It remains to apply it to LAPW functions that move with the atoms, to see how much the occupied-pair part matters for force constants, and to extend it to self-consistent energies.
